# Energy release at the side edge of a straight film buckle: test program

```python
# Result under test: a film of thickness h under equal biaxial compression s,
# loose and buckled along a straight strip of width 2b with clamped edges,
# releases at each side edge, per unit new debonded area,
#     G = h (s - c)(s + 3 c) / (2 Ebar)   for s >= c,
# with Ebar = E/(1-nu^2) and critical stress c = (pi^2/12) Ebar (h/b)^2.
# Units: GPa and nm, so that GPa*nm = J/m^2. Compression s, c is positive.
# The energy is minimised in a polynomial basis and differentiated in b.
import numpy as np
from numpy.polynomial import Polynomial, Legendre
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh, cholesky, solve_triangular, block_diag
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.constants import e as charge, angstrom

# Rough typical values for a sputtered nickel film on silicon
young, nu = 220.0, 0.30            # GPa, none
h, b_ex, s_ex = 500.0, 15000.0, 0.6   # nm, nm, GPa
substrate_modulus = 170.0          # GPa, plane strain, silicon
yield_strength = 1.5               # GPa, fine-grained nickel
expansion_gap, heating = 10e-6, 100.0   # 1/K, K
C11, C12, C44 = 250.0, 150.0, 125.0     # GPa, nickel crystal

Ebar = young / (1 - nu**2)
D = Ebar * h**3 / 12
points, weights = leggauss(60)


def sample(power, orders, derivative, x):
    """Values of derivatives of (1-x^2)^power times Legendre polynomials."""
    edge = Polynomial([1, 0, -1])**power
    return np.array([(edge * Legendre.basis(n).convert(kind=Polynomial))
                     .deriv(derivative)(x) for n in orders])


def overlap(f, g):
    return (f * weights) @ g.T


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# ---------- derived formulas ----------
def critical(b, modulus=Ebar):
    return np.pi**2 / 12 * modulus * (h / b)**2


def side_release(b, s, modulus=Ebar):
    c = critical(b, modulus)
    return h * (s - c) * (s + 3 * c) / (2 * modulus)


def height(b, s):
    return h * np.sqrt(4 / 3 * (s / critical(b) - 1))


def edge_moment(b, s):
    c = critical(b)
    return h**2 * np.sqrt(c * (s - c) / 3)


# ---------- film energy minimised from its definition ----------
even = range(0, 12, 2)
slope = sample(2, even, 1, points)
curvature = sample(2, even, 2, points)
bend_matrix = overlap(curvature, curvature)
slope_matrix = overlap(slope, slope)
lower = cholesky(bend_matrix, lower=True)
to_basis = solve_triangular(lower, np.eye(len(even)), lower=True).T
slope_scaled = to_basis.T @ slope_matrix @ to_basis
curvature_edge = sample(2, even, 2, 1.0) @ to_basis
value_centre = sample(2, even, 0, 0.0) @ to_basis


def relaxed_film(b, s):
    """Energy per length relative to bonded film, stress, moment, height."""
    e0 = -s * (1 - nu) / young     # both in-plane strains of bonded film
    scale = D * h**2 / b**3

    def density(ex, ey):
        return young / (2 * (1 - nu**2)) * (ex**2 + ey**2 + 2*nu*ex*ey)

    def stretch(a):
        return h**2 * (a @ slope_scaled @ a) / (4 * b**2)

    def stress(a):
        return young / (1 - nu**2) * (e0 + stretch(a) + nu * e0)

    def energy(a):
        membrane = 2*b*h * (density(e0 + stretch(a), e0) - density(e0, e0))
        gradient = a + h * b**2 / D * stress(a) * (slope_scaled @ a)
        return 0.5 * a @ a + membrane / scale, gradient

    found = minimize(energy, lower.T[:, 0], jac=True, method="BFGS",
                     options={"gtol": 1e-10, "maxiter": 500})
    a = found.x
    return (found.fun * scale, stress(a), D * h / b**2 * (curvature_edge @ a),
            h * (value_centre @ a))


def side_release_numeric(b, s):
    step = 1e-3 * b
    rise = relaxed_film(b + step, s)[0] - relaxed_film(b - step, s)[0]
    return -rise / (4 * step)      # two edges share the release


# Lowest clamped buckling load
assert close(eigh(bend_matrix, slope_matrix, eigvals_only=True)[0],
             np.pi**2, 1e-7)
worst = 0.0
for b, s in [(b_ex, s_ex), (12000.0, 0.6), (25000.0, 0.4)]:
    energy, stress, moment, rise = relaxed_film(b, s)
    c = critical(b)
    numeric = side_release_numeric(b, s)
    assert close(-stress, c, 1e-5)
    assert close(abs(rise), height(b, s), 1e-4)
    assert close(abs(moment), edge_moment(b, s), 1e-4)
    assert close(-energy / (2 * b), h * (s - c)**2 / (2 * Ebar), 1e-5)
    # local release at the edge from computed moment and force change
    local = moment**2 / (2*D) + (h * (s + stress))**2 / (2 * Ebar * h)
    assert close(local, numeric, 1e-4)
    assert close(numeric, side_release(b, s), 1e-4)
    worst = max(worst, abs(numeric / side_release(b, s) - 1))

# Below onset the film is flat and releases nothing
b_onset = np.pi * h * np.sqrt(Ebar / (12 * s_ex))
flat = relaxed_film(0.9 * b_onset, s_ex)
full_release = h * s_ex**2 / (2 * Ebar)
assert abs(flat[3]) < 1e-4 * h
assert abs(flat[0]) < 1e-7 * 2 * b_onset * full_release

# Largest side release as the strip widens at fixed compression
peak = minimize_scalar(lambda b: -side_release_numeric(b, s_ex),
                       bounds=(1.2 * b_onset, 3 * b_onset), method="bounded",
                       options={"xatol": 1.0})
assert close(peak.x, np.sqrt(3) * b_onset, 1e-2)
assert close(-peak.fun, 4 / 3 * full_release, 1e-4)
wide = side_release_numeric(30 * b_onset, s_ex)
assert close(wide, full_release, 1e-2)


# ---------- neglected: compliant edge support ----------
def soft_release(b, s, foot=h / 2):
    """Edge turns like a rigid foot of half-width foot on the substrate."""
    length = D / (np.pi * foot**2 * substrate_modulus / 4)

    def soft_critical(width):
        q = brentq(lambda q: np.sin(q) + q * length / width * np.cos(q),
                   np.pi / 2, np.pi, xtol=1e-13)
        return D * q**2 / (width**2 * h)

    step = 1e-3 * b
    release = [x * (s - soft_critical(x))**2 for x in (b + step, b - step)]
    return (h / (2 * Ebar) * (release[0] - release[1]) / (2 * step),
            soft_critical(b))


assert close(soft_release(b_ex, s_ex, 1e4 * h)[0],
             side_release(b_ex, s_ex), 1e-4)


# ---------- neglected: crystal anisotropy ----------
def crystal_modulus(across, normal, c11=C11, c12=C12, c44=C44):
    """Plane-strain modulus of a cubic film with stress-free faces."""
    x = np.array(across) / np.linalg.norm(across)
    z = np.array(normal) / np.linalg.norm(normal)
    axes = np.array([x, np.cross(z, x), z])
    unit = np.eye(3)
    tensor = (c12 * np.einsum("ij,kl->ijkl", unit, unit)
              + c44 * (np.einsum("ik,jl->ijkl", unit, unit)
                       + np.einsum("il,jk->ijkl", unit, unit))
              + (c11 - c12 - 2*c44)
              * np.einsum("in,jn,kn,ln->ijkl", axes, axes, axes, axes))
    pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
    C = np.array([[tensor[p + q] for q in pairs] for p in pairs])
    free = [2, 3, 4]
    return C[0, 0] - C[0, free] @ np.linalg.solve(C[np.ix_(free, free)],
                                                  C[free, 0])


lame = young * nu / ((1 + nu) * (1 - 2*nu))
shear = young / (2 * (1 + nu))
assert close(crystal_modulus([1, -1, 0], [1, 1, 1], lame + 2*shear,
                             lame, shear), Ebar, 1e-10)
mod_100 = crystal_modulus([1, 0, 0], [0, 0, 1])
mod_110 = crystal_modulus([1, 1, 0], [0, 0, 1])
mod_111 = crystal_modulus([1, -1, 0], [1, 1, 1])


# ---------- neglected: yielding at the clamped edge ----------
def edge_mises(b, s):
    c = critical(b)
    bending = 6 * edge_moment(b, s) / h**2
    along = s - nu * (s - c)
    faces = [(-c + sign * bending, -along + sign * nu * bending)
             for sign in (1, -1)]
    return max(np.sqrt(x*x + y*y - x*y) for x, y in faces)


# ---------- neglected: waves along the strip ----------
# Lengths across in b, deflection in h, energy in D h^2/b^2, wave number in 1/b.
# Small disturbance: u = U cos(ky), v = V sin(ky), w = W cos(ky).
orders = range(10)
size = len(orders)
U0, U1 = (sample(1, orders, m, points) for m in (0, 1))
W0, W1, W2 = (sample(2, orders, m, points) for m in (0, 1, 2))
none = np.zeros_like(U0)
mass = block_diag(overlap(U0, U0), overlap(U0, U0), overlap(W0, W0))


def base_slope(ratio):
    return -np.sqrt(4/3 * (ratio - 1)) * np.pi / 2 * np.sin(np.pi * points)


def wave_stiffness(ratio, k):
    tilt = base_slope(ratio)
    ex = np.vstack([U1, none, tilt * W1])
    ey = np.vstack([none, k * U0, none])
    gxy = np.vstack([-k * U0, U1, -k * tilt * W0])
    bend = np.vstack([none, none, W2 - k**2 * W0])
    wx = np.vstack([none, none, W1])
    wy = np.vstack([none, none, k * W0])
    mixed = overlap(ex, ey)
    return (12 * (overlap(ex, ex) + overlap(ey, ey) + nu * (mixed + mixed.T)
                  + (1 - nu) / 2 * overlap(gxy, gxy)) + overlap(bend, bend)
            - np.pi**2 * (overlap(wx, wx)
                          + (ratio - nu * (ratio - 1)) * overlap(wy, wy)))


def lowest_stiffness(ratio, waves=np.linspace(0.1, 5.0, 30)):
    return min(eigh(wave_stiffness(ratio, k), mass, eigvals_only=True,
                    subset_by_index=[0, 0])[0] for k in waves)


def full_energy(ratio, k, coefficients, size_factor):
    """Plate energy averaged along one wave, straight from the strains."""
    y = 2 * np.pi * np.arange(16)[:, None] / 16
    cu, cv, cw = size_factor * coefficients.reshape(3, size)
    cosine, sine = np.cos(y), np.sin(y)
    tilt = base_slope(ratio)
    bonded = -np.pi**2 * ratio / (12 * (1 + nu))
    mean = np.pi**2 * (ratio - 1) / 12
    wx = tilt + (cw @ W1) * cosine
    wy = -k * (cw @ W0) * sine
    ex = bonded + mean - tilt**2 / 2 + (cu @ U1) * cosine + wx**2 / 2
    ey = bonded + k * (cv @ U0) * cosine + wy**2 / 2
    gxy = -k * (cu @ U0) * sine + (cv @ U1) * sine + wx * wy
    amplitude = np.sqrt(4/3 * (ratio - 1))
    kx = (-amplitude * np.pi**2 / 2 * np.cos(np.pi * points)
          + (cw @ W2) * cosine)
    ky = -k**2 * (cw @ W0) * cosine
    kxy = -k * (cw @ W1) * sine
    density = (6 * (ex**2 + ey**2 + 2*nu*ex*ey + (1 - nu) / 2 * gxy**2)
               + 0.5 * ((kx + ky)**2 - 2 * (1 - nu) * (kx*ky - kxy**2)))
    return np.mean(density @ weights)


trial = np.random.default_rng(4).normal(size=3 * size)
eps = 1e-3
second = (full_energy(3.0, 1.7, trial, eps) + full_energy(3.0, 1.7, trial, -eps)
          - 2 * full_energy(3.0, 1.7, trial, 0.0)) / eps**2
assert close(2 * second, trial @ wave_stiffness(3.0, 1.7) @ trial, 1e-3)
# At onset, long waves already lower the energy: straight form not preferred
assert close(lowest_stiffness(1.0, [0.05]), -np.pi**2 * 0.05**2 / 3, 0.02)

c_ex = critical(b_ex)
ratio_ex = s_ex / c_ex
s_hot = s_ex + young / (1 - nu) * expansion_gap * heating
ratio_hot = s_hot / c_ex
upper_limit = next((r for r in np.arange(ratio_ex, 12.0, 0.1)
                    if lowest_stiffness(r) < 0), np.nan)
lower_limit = next((r for r in np.arange(ratio_ex, 1.0, -0.05)
                    if lowest_stiffness(r) < 0), np.nan)

# ---------- printed numbers ----------
G_ex = side_release(b_ex, s_ex)
G_soft, c_soft = soft_release(b_ex, s_ex)
to_ev = angstrom**2 / charge


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("film thickness h", h, "nm")
show("half-width b", b_ex, "nm", 5)
show("compression s", s_ex, "GPa")
show("Young's modulus", young, "GPa")
show("Poisson ratio", nu)
show("plane-strain modulus", Ebar, "GPa")
show("critical stress c", c_ex, "GPa")
show("ratio s/c", ratio_ex)
show("onset half-width", b_onset, "nm")
show("buckle height", height(b_ex, s_ex), "nm")
show("edge moment per length", edge_moment(b_ex, s_ex), "GPa nm^2")
show("bending part of G", edge_moment(b_ex, s_ex)**2 / (2*D), "J/m^2")
show("stretching part of G", h * (s_ex - c_ex)**2 / (2*Ebar), "J/m^2")
show("side-edge G, formula", G_ex, "J/m^2")
show("side-edge G, formula", G_ex * to_ev, "eV/A^2")
show("side-edge G, numeric", side_release_numeric(b_ex, s_ex), "J/m^2")
show("worst relative gap, 3 cases", worst, "", 2)
show("G0 = h s^2/(2 Ebar)", full_release, "J/m^2")
show("peak G over width, numeric", -peak.fun, "J/m^2")
show("peak G over width, numeric", -peak.fun * to_ev, "eV/A^2")
show("half-width at peak, numeric", peak.x, "nm")
show("G at 30 onset widths, numeric", wide, "J/m^2")
show("substrate modulus", substrate_modulus, "GPa")
show("c with turning edge", c_soft, "GPa")
show("G with turning edge but no in-plane give", G_soft, "J/m^2")
show("scale of in-plane edge give, actual give about three times this", h*Ebar / (b_ex*substrate_modulus), "", 2)
show("crystal C11", C11, "GPa")
show("crystal C12", C12, "GPa")
show("crystal C44", C44, "GPa")
for name, modulus in [("(001) film, across [100]", mod_100),
                      ("(001) film, across [110]", mod_110),
                      ("(111) film", mod_111)]:
    show(name + ", modulus", modulus, "GPa")
    show(name + ", G", side_release(b_ex, s_ex, modulus), "J/m^2")
max_slope = np.pi * height(b_ex, s_ex) / (2 * b_ex)
show("largest slope", max_slope, "", 3)
show("largest slope squared", max_slope**2, "", 2)
show("rough yield strength", yield_strength, "GPa")
show("peak Mises stress at edge and crest, rigid substrate", edge_mises(b_ex, s_ex), "GPa", 3)
show("expansion mismatch", expansion_gap, "1/K")
show("heating", heating, "K")
show("compression when heated, isotropic film", s_hot, "GPa")
show("ratio s/c when heated", ratio_hot)
show("G when heated, isotropic film", side_release(b_ex, s_hot), "J/m^2")
show("peak Mises stress when heated, isotropic film on rigid substrate", edge_mises(b_ex, s_hot), "GPa", 3)
print("wave eigenvalues in D/b^4, in-plane motion scaled by b/h; only the sign tests stability, positive = stable to the waves tried")
show("lowest wave eigenvalue, an in-plane shear mode and no stability margin", lowest_stiffness(ratio_ex), "D/b^4", 3)
show("same when heated", lowest_stiffness(ratio_hot), "D/b^4", 3)
show("first unstable scan point s/c below example, not the threshold", lower_limit, "", 3)
show("first unstable scan point s/c above example, not the threshold", upper_limit, "", 3)
print("every check passed")
```

Output:

```
film thickness h: 500 nm
half-width b: 15000 nm
compression s: 0.6 GPa
Young's modulus: 220 GPa
Poisson ratio: 0.3
plane-strain modulus: 241.8 GPa
critical stress c: 0.2209 GPa
ratio s/c: 2.716
onset half-width: 9102 nm
buckle height: 756.3 nm
edge moment per length: 4.177e+04 GPa nm^2
bending part of G: 0.3464 J/m^2
stretching part of G: 0.1486 J/m^2
side-edge G, formula: 0.495 J/m^2
side-edge G, formula: 0.0309 eV/A^2
side-edge G, numeric: 0.495 J/m^2
worst relative gap, 3 cases: 1.9e-06
G0 = h s^2/(2 Ebar): 0.3723 J/m^2
peak G over width, numeric: 0.4964 J/m^2
peak G over width, numeric: 0.03098 eV/A^2
half-width at peak, numeric: 1.577e+04 nm
G at 30 onset widths, numeric: 0.3731 J/m^2
substrate modulus: 170 GPa
c with turning edge: 0.2123 GPa
G with turning edge but no in-plane give: 0.4892 J/m^2
scale of in-plane edge give, actual give about three times this: 0.047
crystal C11: 250 GPa
crystal C12: 150 GPa
crystal C44: 125 GPa
(001) film, across [100], modulus: 160 GPa
(001) film, across [100], G: 0.7364 J/m^2
(001) film, across [110], modulus: 235 GPa
(001) film, across [110], G: 0.5099 J/m^2
(111) film, modulus: 279.8 GPa
(111) film, G: 0.4206 J/m^2
largest slope: 0.0792
largest slope squared: 0.0063
rough yield strength: 1.5 GPa
peak Mises stress at edge and crest, rigid substrate: 1.07 GPa
expansion mismatch: 1e-05 1/K
heating: 100 K
compression when heated, isotropic film: 0.9143 GPa
ratio s/c when heated: 4.138
G when heated, isotropic film: 1.131 J/m^2
peak Mises stress when heated, isotropic film on rigid substrate: 1.4 GPa
wave eigenvalues in D/b^4, in-plane motion scaled by b/h; only the sign tests stability, positive = stable to the waves tried
lowest wave eigenvalue, an in-plane shear mode and no stability margin: 10.5 D/b^4
same when heated: 10.5 D/b^4
first unstable scan point s/c below example, not the threshold: 1.02
first unstable scan point s/c above example, not the threshold: 6.62
every check passed
```
